# Why fluorite FeSi2 is unstable: a band Jahn-Teller model: test program

```python
"""
Result under test: a narrow, half-filled d doublet (an assumed model of the states at
the Fermi level of fluorite FeSi2) is unstable to a lattice distortion that
splits it by +-Delta, when lambda*chi > 1. This condition alone does not
guarantee a gap; with the parameters chosen here the distorted state has one.

Symbols (energies in eV, per Fe atom):
  Delta  = g*Q, half the orbital splitting; Q = displacement of each Si in the
           alternating pattern. The uniform pattern is a homogeneous strain of
           the cell, and there Q only restates Delta/g as a length
  lambda = g^2/K; elastic cost = K*Q^2/2 = Delta^2/(2*lambda)
  chi    = orbital response; N = density of states, both spins and orbitals
  t, t_orb = orbital-independent and orbital-dependent hopping on the fcc lattice
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

KB = const.k / const.e
TAU_Z = np.diag([1.0, -1.0])
TAU_X = np.array([[0.0, 1.0], [1.0, 0.0]])

# Chosen model parameters
t, t_orb = 0.075, 0.010
g, K = 4.0, 40.0                 # eV/angstrom, eV/angstrom^2
T_room, T_hot = 300.0, 1200.0    # kelvin
mass_si = 28.0855 * const.atomic_mass
lam = g**2 / K
kT = KB * T_room


# ---------- 1. Ligand cage: degeneracy and linear splitting ----------
def cage_levels(stretch, e_sigma=1.0, e_pi=0.3):
    """d-level matrix from eight ligands at (+-1, +-1, +-(1+stretch))."""
    r2, r6 = np.sqrt(2), np.sqrt(6)
    tensors = [np.diag([-1, -1, 2]) / r6, np.diag([1, -1, 0]) / r2]
    for i, j in ((0, 1), (1, 2), (0, 2)):
        a = np.zeros((3, 3))
        a[i, j] = a[j, i] = 1 / r2
        tensors.append(a)
    tensors = np.array(tensors)
    total = np.zeros((5, 5))
    sigma_eg = 0.0
    for sx in (-1, 1):
        for sy in (-1, 1):
            for sz in (-1, 1):
                n = np.array([sx, sy, sz * (1 + stretch)], float)
                n /= np.linalg.norm(n)
                vec = tensors @ n
                radial = vec @ n
                across = vec - radial[:, None] * n
                total += e_sigma * 1.5 * np.outer(radial, radial)
                total += e_pi * 2.0 * across @ across.T
                sigma_eg += 1.5 * np.sum(radial[:2]**2)
    return total, sigma_eg


cube, sigma_eg_cube = cage_levels(0.0)
assert sigma_eg_cube < 1e-12
assert abs(cube[0, 0] - cube[1, 1]) < 1e-12
assert cube[2, 2] > cube[0, 0]
split = []
for s in (0.001, 0.002):
    m, _ = cage_levels(s)
    split.append(m[0, 0] - m[1, 1])
assert abs(split[0]) > 1e-5
assert abs(split[1] / split[0] - 2) < 0.02


# ---------- 2. Explicit filling of model level distributions ----------
def filled_energy(levels, delta, stiffness_lambda):
    both = np.sort(np.concatenate((levels - delta, levels + delta)))
    count = len(levels)
    return 2 * both[:count].sum() / count + delta**2 / (2 * stiffness_lambda)


M = 2000
u = (np.arange(M) + 0.5) / M
W = 16 * t
flat = W * (u - 0.5)
deltas = np.arange(0, 1.401, 0.01)
curve = np.array([filled_energy(flat, d, lam) for d in deltas])
flat_delta = deltas[curve.argmin()]
flat_gain = curve[0] - curve.min()
flat_gap = (flat.min() + flat_delta) - (flat.max() - flat_delta)
N_flat = 4 / W
assert abs(flat_delta - 2 * lam) < 0.011
assert abs(flat_gain - 2 * (lam - 1 / N_flat)) < 0.002
assert abs(flat_gap - 4 * (lam - 1 / N_flat)) < 0.025

lam_stiff = 0.25
stiff = np.array([filled_energy(flat, d, lam_stiff) for d in deltas])
assert lam_stiff * N_flat < 1 and stiff.argmin() == 0

W_dip = 0.9
signed = 2 * u - 1
dip = 0.5 * W_dip * np.sign(signed) * np.sqrt(np.abs(signed))
dip_curve = np.array([filled_energy(dip, d, lam) for d in deltas])
dip_curve -= dip_curve[0]
dip_barrier = dip_curve[deltas < W_dip / 2].max()
dip_gain = -dip_curve.min()
assert abs(dip_barrier - W_dip**4 / (384 * lam**3)) < 0.001
assert dip_gain > 0.1


# ---------- 3. Doublet band on the fcc lattice ----------
def mesh(n):
    c = np.cos((np.arange(n) + 0.5) * np.pi / n)
    return [a.ravel() for a in np.meshgrid(c, c, c, indexing="ij")]


def hamiltonian(c, orb):
    cx, cy, cz = c
    xy, yz, zx = cx * cy, cy * cz, cz * cx
    scalar = 4 * t * (xy + yz + zx)
    along_z = 4 * orb * (xy - 0.5 * yz - 0.5 * zx)
    along_x = 4 * orb * np.sqrt(0.75) * (yz - zx)
    return (scalar[:, None, None] * np.eye(2)
            + along_z[:, None, None] * TAU_Z
            + along_x[:, None, None] * TAU_X)


def uniform_levels(c, delta, orb=t_orb):
    return np.linalg.eigvalsh(hamiltonian(c, orb) + delta * TAU_Z)


def staggered_levels(c, delta, orb=t_orb):
    """Splitting of opposite sign in successive Fe layers: two-Fe cell."""
    h = np.zeros((len(c[0]), 4, 4))
    h[:, :2, :2] = hamiltonian(c, orb)
    h[:, 2:, 2:] = hamiltonian((c[0], c[1], -c[2]), orb)
    h[:, :2, 2:] = h[:, 2:, :2] = delta * TAU_Z
    return np.linalg.eigvalsh(h)


def chemical_potential(levels, electrons, kt):
    weight = 4 / levels.size
    return brentq(lambda m: weight * expit((m - levels) / kt).sum()
                  - electrons, levels.min() - 30 * kt, levels.max() + 30 * kt)


def free_energy(levels, electrons, kt):
    mu = chemical_potential(levels, electrons, kt)
    weight = 4 / levels.size
    return mu * electrons - kt * weight * np.logaddexp(
        0, (mu - levels) / kt).sum()


def response(c, electrons, kt, orb=t_orb):
    """Return chi, density of states and first-order population drift."""
    e, v = np.linalg.eigh(hamiltonian(c, orb))
    mu = chemical_potential(e, electrons, kt)
    f = expit((mu - e) / kt)
    slope = f * (1 - f) / kt
    op = np.einsum("kai,ab,kbj->kij", v, TAU_Z, v)
    diag = np.stack((op[:, 0, 0], op[:, 1, 1]), axis=1)
    de = e[:, 1] - e[:, 0]
    apart = de > 1e-7
    pair = np.where(apart, (f[:, 0] - f[:, 1]) / np.where(apart, de, 1.0),
                    slope[:, 0])
    weight = 2 / len(e)
    dos = weight * slope.sum()
    drift = weight * (slope * diag).sum()
    chi = weight * ((slope * diag**2).sum()
                    + 2 * (pair * op[:, 0, 1]**2).sum()) - drift**2 / dos
    return chi, dos, drift


def measured_softening(c, orb, h=0.001):
    f = [free_energy(uniform_levels(c, d, orb), 2, kT) for d in (-h, 0, h)]
    return -(f[0] - 2 * f[1] + f[2]) / h**2


def best_distortion(level_function, c, electrons, kt, orb=t_orb,
                    signs=(1,)):
    """Minimum over Delta of electronic free energy plus elastic cost."""
    def total(d):
        return (free_energy(level_function(c, d, orb), electrons, kt)
                + d**2 / (2 * lam))
    grid = np.arange(0, 1.301, 0.1)
    best = None
    for sign in signs:
        values = [total(sign * d) for d in grid]
        d0 = grid[int(np.argmin(values))]
        fit = minimize_scalar(lambda d: total(sign * d), method="bounded",
                              bounds=(max(0.0, d0 - 0.1), d0 + 0.1),
                              options={"xatol": 1e-4})
        if best is None or fit.fun < best[1]:
            best = (sign * fit.x, fit.fun)
    reference = total(0.0)
    return best[0], reference - best[1], best[1], reference


def band_gap(levels):
    half = levels.shape[1] // 2
    return levels[:, half].min() - levels[:, half - 1].max()


c = mesh(24)
chi, dos, drift = response(c, 2, kT)
chi_dense, dos_dense, _ = response(mesh(40), 2, kT)
assert abs(drift) < 1e-6
assert abs(chi / chi_dense - 1) < 0.05

# Softening from total free energies against the response formula, and
# against the bare density of states when the orbitals do not mix.
soft_mixed = measured_softening(c, t_orb)
assert abs(soft_mixed / chi - 1) < 0.005
soft_plain = measured_softening(c, 0.0)
dos_plain = response(c, 2, kT, 0.0)[1]
assert abs(soft_plain / dos_plain - 1) < 0.005
assert lam * chi > 1

d_uni, gain_uni, _, f_metal = best_distortion(
    uniform_levels, c, 2, kT, signs=(1, -1))
gap_uni = band_gap(uniform_levels(c, d_uni))
d_three, gain_three, _, _ = best_distortion(
    uniform_levels, c, 3, kT, signs=(1, -1))
dos_three = response(c, 3, kT)[1]
d_stag, gain_stag, f_stag, f_ref = best_distortion(
    staggered_levels, c, 2, kT)
gap_stag = band_gap(staggered_levels(c, d_stag))

assert abs(f_ref - f_metal) < 1e-8
assert gap_uni > 0 and gap_stag > 0
assert gain_stag > gain_uni > gain_three
assert gain_stag <= 2 * lam and gain_three <= lam / 2 + 1e-9

# ---------- 4. Size of neglected effects ----------
_, gain_hot, _, _ = best_distortion(staggered_levels, c, 2, KB * T_hot)
T_restore = brentq(lambda T: lam * response(c, 2, KB * T)[0] - 1,
                   T_room, 20000, xtol=1.0)
orb_strong = 0.030
d_orb, gain_orb, _, _ = best_distortion(staggered_levels, c, 2, kT, orb_strong)
gap_orb = band_gap(staggered_levels(c, d_orb, orb_strong))
# A fully spin-polarized cubic doublet has zero mean band energy and
# exchange energy -I (moment of two Bohr magnetons), so it ties at I = -F.
exchange_tie = -f_stag
K_si = K * const.e / const.angstrom**2
omega = np.sqrt(K_si / (2 * mass_si))
quantum = const.hbar * omega / const.e
spread = np.sqrt(const.hbar / (4 * mass_si * omega)) / const.angstrom

print("INPUTS (chosen model parameters)")
print(f"hopping t = {t:.3f} eV; orbital-dependent part = {t_orb:.3f} eV")
print(f"coupling g = {g:.1f} eV/angstrom; K = {K:.1f} eV/angstrom^2")
print(f"lambda = g^2/K = {lam:.3f} eV; temperature = {T_room:.0f} K")
print("CAGE (units of the sigma interaction; pi/sigma = 0.3)")
print(f"e_g level = {cube[0, 0]:.3f}; t2g level = {cube[2, 2]:.3f}")
print(f"summed e_g sigma weight in perfect cube = {abs(sigma_eg_cube):.3f}")
print(f"e_g splitting at 0.1% and 0.2% stretch = "
      f"{split[0]:.6f}, {split[1]:.6f}")
print("FLAT DENSITY OF STATES")
print(f"width W = {W:.3f} eV; N = {N_flat:.3f} states/eV/Fe")
print(f"lambda*N = {lam * N_flat:.3f}; Delta = {flat_delta:.3f} eV")
print(f"gain = {flat_gain:.3f} eV/Fe; gap = {flat_gap:.3f} eV")
print(f"stiff case: lambda = {lam_stiff:.3f} eV, lambda*N = "
      f"{lam_stiff * N_flat:.3f}, Delta = {deltas[stiff.argmin()]:.3f} eV")
print("DENSITY OF STATES VANISHING AT THE FERMI LEVEL")
print(f"width = {W_dip:.3f} eV; barrier = {dip_barrier:.4f} eV/Fe; "
      f"gain = {dip_gain:.3f} eV/Fe")
print("FCC DOUBLET, CUBIC METAL")
print(f"N(E_F), thermal average = {dos:.3f} states/eV/Fe")
print(f"same on denser mesh = {dos_dense:.3f} states/eV/Fe")
print(f"response chi = {chi:.3f} /eV; from free energies = "
      f"{soft_mixed:.3f} /eV")
print(f"no mixing: N = {dos_plain:.3f} /eV; from free energies = "
      f"{soft_plain:.3f} /eV")
print(f"lambda*chi = {lam * chi:.3f}")
print(f"free energy of cubic metal = {f_metal:.4f} eV/Fe")
print("FCC DOUBLET, UNIFORM DISTORTION")
print(f"|Delta| = {abs(d_uni):.3f} eV; |Q| = {abs(d_uni) / g:.3f} angstrom")
print(f"gain = {gain_uni:.3f} eV/Fe; gap = {gap_uni:.3f} eV")
print("FCC DOUBLET, ALTERNATING DISTORTION")
print(f"|Delta| = {d_stag:.3f} eV; |Q| = {d_stag / g:.3f} angstrom")
print(f"gain = {gain_stag:.3f} eV/Fe; gap = {gap_stag:.3f} eV")
print(f"elastic cost = {d_stag**2 / (2 * lam):.3f} eV/Fe")
print("ONE MORE ELECTRON PER FE (uniform distortion)")
print(f"N(E_F) = {dos_three:.3f} states/eV/Fe; |Delta| = "
      f"{abs(d_three):.3f} eV")
print(f"gain = {gain_three:.3f} eV/Fe; upper bound = {lam / 2:.3f} eV/Fe")
print("NEGLECTED EFFECTS")
print(f"gain at {T_hot:.0f} K, alternating = {gain_hot:.3f} eV/Fe")
print(f"cubic state stable to uniform distortion above = {T_restore:.0f} K")
print(f"orbital-dependent hopping {orb_strong:.3f} eV: gain = "
      f"{gain_orb:.3f} eV/Fe, gap = {gap_orb:.3f} eV")
print(f"exchange parameter for ferromagnetic tie = {exchange_tie:.3f} eV")
print(f"bare Si mode quantum = {1000 * quantum:.1f} meV; "
      f"zero-point spread = {spread:.3f} angstrom")
print("verified")
```

Printed output:

```
INPUTS (chosen model parameters)
hopping t = 0.075 eV; orbital-dependent part = 0.010 eV
coupling g = 4.0 eV/angstrom; K = 40.0 eV/angstrom^2
lambda = g^2/K = 0.400 eV; temperature = 300 K
CAGE (units of the sigma interaction; pi/sigma = 0.3)
e_g level = 1.600; t2g level = 3.200
summed e_g sigma weight in perfect cube = 0.000
e_g splitting at 0.1% and 0.2% stretch = 0.002135, 0.004274
FLAT DENSITY OF STATES
width W = 1.200 eV; N = 3.333 states/eV/Fe
lambda*N = 1.333; Delta = 0.800 eV
gain = 0.200 eV/Fe; gap = 0.401 eV
stiff case: lambda = 0.250 eV, lambda*N = 0.833, Delta = 0.000 eV
DENSITY OF STATES VANISHING AT THE FERMI LEVEL
width = 0.900 eV; barrier = 0.0267 eV/Fe; gain = 0.200 eV/Fe
FCC DOUBLET, CUBIC METAL
N(E_F), thermal average = 7.018 states/eV/Fe
same on denser mesh = 7.019 states/eV/Fe
response chi = 6.969 /eV; from free energies = 6.969 /eV
no mixing: N = 6.899 /eV; from free energies = 6.899 /eV
lambda*chi = 2.787
free energy of cubic metal = -0.4031 eV/Fe
FCC DOUBLET, UNIFORM DISTORTION
|Delta| = 0.800 eV; |Q| = 0.200 angstrom
gain = 0.398 eV/Fe; gap = 0.365 eV
FCC DOUBLET, ALTERNATING DISTORTION
|Delta| = 0.774 eV; |Q| = 0.194 angstrom
gain = 0.451 eV/Fe; gap = 0.833 eV
elastic cost = 0.750 eV/Fe
ONE MORE ELECTRON PER FE (uniform distortion)
N(E_F) = 3.260 states/eV/Fe; |Delta| = 0.354 eV
gain = 0.021 eV/Fe; upper bound = 0.200 eV/Fe
NEGLECTED EFFECTS
gain at 1200 K, alternating = 0.355 eV/Fe
cubic state stable to uniform distortion above = 4170 K
orbital-dependent hopping 0.030 eV: gain = 0.428 eV/Fe, gap = 0.593 eV
exchange parameter for ferromagnetic tie = 0.854 eV
bare Si mode quantum = 54.6 meV; zero-point spread = 0.026 angstrom
verified
```
